# Einstein relation for a two-dimensional subband at arbitrary degeneracy: verification in Python

```python
"""Einstein relation for one parabolic two-dimensional subband.

Result under test:
    D/mu = (n/(q g)) / (1 - exp(-n/(g kT)))
D: diffusion coefficient, mu: mobility, n: sheet density, q: elementary charge,
g = gv m/(pi hbar^2): density of states (spin included), kT: thermal energy.
The driving field is the slope of the subband bottom divided by q.
Limits: kT/q at low density, (n/g)/q = Fermi energy/q at high density.
Internal units: eV, nm, V; densities in nm^-2 (0.01 nm^-2 = 1e12 cm^-2).
Example: Si(100) inversion layer at 77 K, rough typical parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros, erfc, expit, j0

# ---------- parameters ----------
T = 77.0
kB = C.k / C.e
kT = kB * T
m_t, m_l, valleys = 0.19, 0.92, 2
eps_si, eps_ox = 11.7, 3.9
CM2 = 1e-14                      # 1 cm^-2 expressed in nm^-2
n_ex = 1e12 * CM2
n_depl = 1e12 * CM2
mobility = 5000.0                # cm^2/Vs
h2 = C.hbar**2 / (2 * C.m_e) / C.e * 1e18      # hbar^2/(2 m0), eV nm^2
g = valleys * m_t / (2 * np.pi * h2)           # 1/(eV nm^2)


def einstein(n, kt=kT):
    """Derived ratio D/mu in volts."""
    return (n / g) / (-np.expm1(-n / (g * kt)))


def fermi_from_density(n, kt=kT):
    """Chemical potential above the subband bottom, eV."""
    return kt * np.log(np.expm1(n / (g * kt)))


# ---------- explicit sum over plane-wave states in a periodic box ----------
box = 300.0
index = np.arange(-70, 71)
kx, ky = np.meshgrid(2 * np.pi * index / box, 2 * np.pi * index / box)
state_energy = (h2 / m_t * (kx**2 + ky**2)).ravel()


def density_sum(zeta):
    return 2 * valleys / box**2 * expit((zeta - state_energy) / kT).sum()


def ratio_sum(zeta, step=1e-5):
    slope = (density_sum(zeta + step) - density_sum(zeta - step)) / (2 * step)
    return density_sum(zeta) / slope


for n in np.array([1e10, 1e11, 1e12, 1e13]) * CM2:
    z = fermi_from_density(n)
    assert abs(density_sum(z) / n - 1) < 1e-7
    assert abs(ratio_sum(z) / einstein(n) - 1) < 1e-5

# limits, with their leading corrections, taken from the state sum
z = -6 * kT
nu_low = density_sum(z) / (g * kT)
low_slope = (ratio_sum(z) / kT - 1) / nu_low
assert abs(low_slope - 0.5) < 0.01
z = 8 * kT
n_high = density_sum(z)
high_excess = ratio_sum(z) / (n_high / g) - 1
assert abs(high_excess / np.exp(-n_high / (g * kT)) - 1) < 0.05
x = sp.symbols('x')
series = sp.series(x / (1 - sp.exp(-x)), x, 0, 3).removeO()
assert sp.simplify(series - (1 + x / 2 + x**2 / 12)) == 0

# largest excess over the larger of the two limits
scan = []
for z in np.arange(-4, 6, 0.02) * kT:
    n = density_sum(z)
    scan.append((ratio_sum(z) / max(kT, n / g), n / (g * kT)))
peak, nu_peak = max(scan)
assert abs(nu_peak - 1) < 0.02 and abs(peak - 1 / (1 - np.exp(-1))) < 0.02
assert min(s[0] for s in scan) > 1


# ---------- linearized Boltzmann equation (units hbar = m = kT = 1) ----------
def boltzmann(nu, rate_law, coupling):
    """Return mobility and D/mu: force response and density-gradient response."""
    points = 700
    kmax = np.sqrt(2 * (nu + 40))
    dk = kmax / points
    k = (np.arange(points) + 0.5) * dk
    w, e = k * dk, k**2 / 2

    def zeta_of(density):
        return brentq(lambda s: (w * expit(s - e)).sum() - density, -30, 30,
                      xtol=1e-13)
    z0 = zeta_of(nu)
    f = expit(z0 - e)
    h = f * expit(e - z0)
    root = np.sqrt(h)
    gain = coupling * np.exp(-(e[:, None] - e[None, :])**2)
    gain = gain * root[:, None] / root[None, :] * w[None, :]
    collision = np.diag(rate_law(e)) - gain
    s = 1e-4
    df_dk = (expit(z0 - (k + s)**2 / 2) - expit(z0 - (k - s)**2 / 2)) / (2 * s)
    dn = 1e-3 * nu
    df_dn = (expit(zeta_of(nu + dn) - e) - expit(zeta_of(nu - dn) - e)) / (2 * dn)
    drift = np.linalg.solve(collision, -df_dk)
    diffusion = np.linalg.solve(collision, -k * df_dn)
    mu = 0.5 * (w * k * drift).sum() / nu
    diff = -0.5 * (w * k * diffusion).sum()
    return mu, diff / mu


nu_ex = n_ex / (g * kT)
laws = [("constant rate", lambda e: 1 + 0 * e, 0.0),
        ("rate 1+E/kT", lambda e: 1 + e, 0.0),
        ("rate 1/(0.2+E/kT)", lambda e: 1 / (0.2 + e), 0.0),
        ("inelastic matrix", lambda e: 1 + e, 0.3)]
transport = []
for name, law, coupling in laws:
    for nu in (0.05, nu_ex, 5.0):
        mu, ratio = boltzmann(nu, law, coupling)
        expected = einstein(nu * g * kT) / kT
        assert abs(ratio / expected - 1) < 2e-4, (name, nu, ratio, expected)
        if nu == nu_ex:
            transport.append((name, mu, ratio))
mus = [t[1] for t in transport]
assert max(mus) / min(mus) > 1.3     # scattering does change the mobility

# ---------- zero current down a potential step ----------
n_start, depth = 1e11 * CM2, 0.025
sol = solve_ivp(lambda u, y: y / einstein(y), (0, depth), [n_start],
                rtol=1e-9, atol=1e-14)
n_end = sol.y[0, -1]
n_fermi = density_sum(fermi_from_density(n_start) + depth)
n_classical = n_start * np.exp(depth / kT)
assert abs(n_end / n_fermi - 1) < 1e-6
assert n_classical / n_fermi > 2


# ---------- neglected effects ----------
def steps_ratio(levels, n, kt):
    """Several subbands (edge, density of states): D/mu and upper share."""
    edge, dos = np.array(levels).T

    def parts(z):
        return dos * kt * np.logaddexp(0, (z - edge) / kt)
    z = brentq(lambda s: parts(s).sum() - n, -1, 1, xtol=1e-14)
    return n / (dos * expit((z - edge) / kt)).sum(), 1 - parts(z)[0] / n


def well_field(n):
    return C.e / (C.epsilon_0 * eps_si) * 1e9 * (n_depl + n / 2)   # V/nm


def well_levels(n):
    """Triangular well: unprimed (m_l, 2 valleys), primed (m_t, 4 valleys)."""
    zeros = -ai_zeros(12)[0]
    a = zeros * (h2 / m_l * well_field(n)**2)**(1 / 3)
    b = zeros * (h2 / m_t * well_field(n)**2)**(1 / 3)
    g_primed = 4 * np.sqrt(m_t * m_l) / (2 * np.pi * h2)
    return a, b, [(v - a[0], g) for v in a] + [(v - a[0], g_primed) for v in b]


def dos_ratio(dos, low, n):
    """D/mu for an arbitrary density of states by quadrature."""
    t, wt = np.polynomial.legendre.leggauss(500)
    e = low + (0.5 - low) * (t + 1) / 2
    weight = wt * (0.5 - low) / 2 * dos(e)
    z = brentq(lambda s: (weight * expit((s - e) / kT)).sum() - n, -0.3, 0.3,
               xtol=1e-14)
    return n / (weight * expit((z - e) / kT) * expit((e - z) / kT) / kT).sum()


base = einstein(n_ex)
assert abs(dos_ratio(lambda e: g + 0 * e, 0.0, n_ex) / base - 1) < 1e-7
alpha, splitting = 0.5, 1e-3
nonpar = dos_ratio(lambda e: g * (1 + 2 * alpha * e), 0.0, n_ex)
split = steps_ratio([(0, g / 2), (splitting, g / 2)], n_ex, kT)[0]
tau = mobility * 1e-4 * m_t * C.m_e / C.e
width = C.hbar / tau / C.e
tail = dos_ratio(lambda e: g / 2 * erfc(-e / (np.sqrt(2) * width)),
                 -8 * width, n_ex)
lev_a, lev_b, levels = well_levels(n_ex)
multi, share = steps_ratio(levels, n_ex, kT)
multi300, share300 = steps_ratio(levels, n_ex, kB * 300)

dn = 1e-3 * n_ex
edge_term = n_ex * (well_levels(n_ex + dn)[0][0]
                    - well_levels(n_ex - dn)[0][0]) / (2 * dn)

coulomb = C.e / (4 * np.pi * C.epsilon_0 * (eps_si + eps_ox) / 2) * 1e9


def exchange_energy(n, kt):
    """First-order exchange energy per area, zero-thickness layer, eV/nm^2."""
    z = fermi_from_density(n, kt)
    t, wt = np.polynomial.legendre.leggauss(400)
    kmax = np.sqrt((max(z, 0) + 40 * kt) * m_t / h2)
    k, wk = kmax * (t + 1) / 2, wt * kmax / 2
    r, wr = 300 * (t + 1) / 2, wt * 150
    occupied = wk * k * expit((z - h2 / m_t * k**2) / kt)
    rho = j0(np.outer(r, k)) @ occupied / (2 * np.pi)
    return -2 * np.pi * valleys * coulomb * (wr * rho**2).sum()


k_fermi = np.sqrt(2 * np.pi * n_ex / valleys)
cold_exchange = -n_ex * 4 * coulomb * k_fermi / (3 * np.pi)
assert abs(exchange_energy(n_ex, kB * 2) / cold_exchange - 1) < 0.02
d = 0.02 * n_ex
exchange_term = n_ex * (exchange_energy(n_ex + d, kT) + exchange_energy(n_ex - d, kT)
                        - 2 * exchange_energy(n_ex, kT)) / d**2

diffusion = mobility * base                             # cm^2/s
path = np.sqrt(2 * diffusion * 1e-4 * tau) * 1e9        # nm
lateral = kT / path * 1e7 / 1e3                         # kV/cm
oxide = C.e * (n_ex + n_depl) * 1e18 / (C.epsilon_0 * eps_ox) / 1e8

# ---------- output ----------
print(f"temperature {T:.0f} K, masses {m_t} and {m_l} m0, valleys {valleys}")
print(f"permittivities Si {eps_si}, SiO2 {eps_ox}")
print(f"density n {n_ex/CM2:.2e}, depletion {n_depl/CM2:.2e} cm^-2")
print(f"density of states g {g/CM2:.4e} cm^-2 eV^-1")
print(f"g kT {g*kT/CM2:.4e} cm^-2, nu = n/(g kT) {nu_ex:.4f}")
print(f"thermal voltage kT/q {kT*1e3:.3f} mV")
print(f"Fermi energy n/g {n_ex/g*1e3:.3f} meV")
print(f"chemical potential above bottom {fermi_from_density(n_ex)*1e3:.3f} meV")
print(f"eta {fermi_from_density(n_ex)/kT:.4f}")
print(f"D/mu formula {base*1e3:.3f} mV = {base:.6f} V")
print(f"D/mu state sum {ratio_sum(fermi_from_density(n_ex))*1e3:.3f} mV")
print(f"D/mu over kT/q {base/kT:.4f}, over (n/g)/q {base*g/n_ex:.4f}")
print(f"mobility {mobility:.0f} cm^2/Vs, D {diffusion:.2f} cm^2/s")
print(f"D from thermal voltage alone {mobility*kT:.2f} cm^2/s")
print(f"low-density slope (expected 1/2) {low_slope:.4f}")
print(f"high-density relative excess {high_excess:.3e} at nu {n_high/(g*kT):.3f}")
print(f"peak excess factor {peak:.3f} at nu {nu_peak:.3f}")
print("sweep: n cm^-2, nu, kT/q, (n/g)/q, D/mu, D/mu triangular well (mV)")
# At 1e13 cm^-2 the last column depends strongly on the well model: a self-consistent
# Hartree well has gaps near 71 meV, its upper subbands begin to fill, and D/mu is
# about 38 mV, far below the one-subband value.
for n in np.array([1e10, 1e11, 1e12, 1e13]) * CM2:
    many = steps_ratio(well_levels(n)[2], n, kT)[0]
    print(f"  {n/CM2:.0e} {n/(g*kT):.4f} {kT*1e3:.3f} {n/g*1e3:.3f} "
          f"{einstein(n)*1e3:.3f} {many*1e3:.3f}")
print("Boltzmann at example nu: mobility (reduced), D/mu in kT/q")
for name, mu, ratio in transport:
    print(f"  {name}: {mu:.4f}, {ratio:.4f}")
print(f"potential step {depth*1e3:.0f} meV from n {n_start/CM2:.1e} cm^-2")
print(f"  end density, derived ratio {n_end/CM2:.4e} cm^-2")
print(f"  end density, Fermi state sum {n_fermi/CM2:.4e} cm^-2")
print(f"  end density, kT/q only {n_classical/CM2:.4e} cm^-2")
print(f"well field {well_field(n_ex)*10:.3f} MV/cm")
print(f"lowest edge above interface potential {lev_a[0]*1e3:.1f} meV")
print(f"triangular-well gaps: next unprimed {(lev_a[1]-lev_a[0])*1e3:.1f}, "
      f"primed {(lev_b[0]-lev_a[0])*1e3:.1f} meV")
print(f"77 K, triangular well: upper share {share*100:.2f} %, D/mu {multi*1e3:.3f} mV")
print(f"300 K, triangular well: upper share {share300*100:.1f} %, D/mu {multi300*1e3:.2f} mV")
print(f"300 K: one-subband D/mu {einstein(n_ex, kB*300)*1e3:.2f} mV")
print(f"nonparabolicity {alpha} /eV: shift {(nonpar/base-1)*100:.2f} %")
print(f"valley splitting {splitting*1e3:.0f} meV: shift {(split/base-1)*100:.2f} %")
print(f"scattering time {tau*1e12:.3f} ps, hbar/tau {width*1e3:.3f} meV")
print(f"Gaussian edge of that width: shift {(tail/base-1)*100:.2f} %")
print(f"triangular-well confinement term (n/q)dE0/dn {edge_term*1e3:.2f} mV")
print(f"exchange term, zero thickness, 77 K {exchange_term*1e3:.2f} mV")
print(f"exchange term, zero temperature {-coulomb*k_fermi/np.pi*1e3:.2f} mV")
print(f"mean free path {path:.1f} nm, field gaining kT over it {lateral:.2f} kV/cm")
print(f"oxide field {oxide:.2f} MV/cm")
print("tests ok")
```

Output:

```
temperature 77 K, masses 0.19 and 0.92 m0, valleys 2
permittivities Si 11.7, SiO2 3.9
density n 1.00e+12, depletion 1.00e+12 cm^-2
density of states g 1.5874e+14 cm^-2 eV^-1
g kT 1.0533e+12 cm^-2, nu = n/(g kT) 0.9494
thermal voltage kT/q 6.635 mV
Fermi energy n/g 6.300 meV
chemical potential above bottom 3.053 meV
eta 0.4601
D/mu formula 10.276 mV = 0.010276 V
D/mu state sum 10.276 mV
D/mu over kT/q 1.5487, over (n/g)/q 1.6312
mobility 5000 cm^2/Vs, D 51.38 cm^2/s
D from thermal voltage alone 33.18 cm^2/s
low-density slope (expected 1/2) 0.5001
high-density relative excess 3.355e-04 at nu 8.000
peak excess factor 1.581 at nu 0.999
sweep: n cm^-2, nu, kT/q, (n/g)/q, D/mu, D/mu triangular well (mV)
  1e+10 0.0095 6.635 0.063 6.667 6.665
  1e+11 0.0949 6.635 0.630 6.955 6.940
  1e+12 0.9494 6.635 6.300 10.276 10.194
  1e+13 9.4941 6.635 62.997 63.002 62.881
Boltzmann at example nu: mobility (reduced), D/mu in kT/q
  constant rate: 1.0000, 1.5487
  rate 1+E/kT: 0.3360, 1.5487
  rate 1/(0.2+E/kT): 2.7243, 1.5487
  inelastic matrix: 0.4140, 1.5487
potential step 25 meV from n 1.0e+11 cm^-2
  end density, derived ratio 1.7586e+12 cm^-2
  end density, Fermi state sum 1.7586e+12 cm^-2
  end density, kT/q only 4.3280e+12 cm^-2
well field 0.232 MV/cm
lowest edge above interface potential 65.8 meV
triangular-well gaps: next unprimed 49.2, primed 45.5 meV
77 K, triangular well: upper share 0.86 %, D/mu 10.194 mV
300 K, triangular well: upper share 50.8 %, D/mu 26.74 mV
300 K: one-subband D/mu 29.13 mV
nonparabolicity 0.5 /eV: shift -0.52 %
valley splitting 1 meV: shift 0.07 %
scattering time 0.540 ps, hbar/tau 1.219 meV
Gaussian edge of that width: shift 0.40 %
triangular-well confinement term (n/q)dE0/dn 14.62 mV
exchange term, zero thickness, 77 K -13.15 mV
exchange term, zero temperature -10.42 mV
mean free path 74.5 nm, field gaining kT over it 0.89 kV/cm
oxide field 0.93 MV/cm
tests ok
```
